\section*{From the Liechtenstein functional to the Dudarev penalty with U minus J, part 1}

(Sections cited here and not found follow in the second part.)

\section{The reduction and its condition}

\subsection{Two orbitals}

Take two orthonormal real orbitals, $\phi_1$ and $\phi_2$, holding spin-up electrons with occupations $n_1$ and $n_2$ between 0 and 1. Two parallel electrons in different orbitals repel with a direct energy $U$, lowered by an exchange energy $J$. The mean-field interaction energy is
\begin{equation}
E_{ee}=(U-J)\,n_1n_2 .
\end{equation}
A density functional already contains some estimate of this energy. Suppose that the estimate depends on the total number $N=n_1+n_2$ alone, and that it counts $N(N-1)/2$ pairs with energy $U-J$ each. Since $N^2=n_1^2+n_2^2+2n_1n_2$,
\begin{equation}
E_{dc}=\frac{U-J}{2}\left(N^2-N\right)
=(U-J)\,n_1n_2+\frac{U-J}{2}\left(n_1^2+n_2^2-n_1-n_2\right).
\end{equation}
Replacing the estimate by the explicit interaction energy changes the total energy by
\begin{equation}
E_{ee}-E_{dc}=\frac{U-J}{2}\left[n_1(1-n_1)+n_2(1-n_2)\right].
\label{eq:toy}
\end{equation}
The product $n_1n_2$ has cancelled. What is left is a cost for fractional occupation, with $U-J$ as its sole parameter.

Now add spin-down electrons. If every opposite-spin pair repels with $U$, whether or not the two electrons share an orbital, the interaction gains $UN_\uparrow N_\downarrow$. The double counting gains the same term, which cancels, and each spin contributes an expression like Eq.~\eqref{eq:toy}.

This last step hides a condition. Put one electron of each spin into $\phi_1$. The repulsion is $U$, the double counting for one opposite-spin pair is $U$, and the correction is zero. Next put both electrons into $\phi_+=(\phi_1+\phi_2)/\sqrt2$, whose density is
\begin{equation}
\phi_+^2=\tfrac12\left(\phi_1^2+\phi_2^2\right)+\phi_1\phi_2 .
\end{equation}
The first part repels itself with $\tfrac14(U+U+2U)=U$. The second part repels itself with the exchange integral, because $J$ is by definition the Coulomb energy of the product density $\phi_1\phi_2$ with itself. If the cross terms between the two parts vanish, the repulsion is $U+J$. The double counting is still $U$, so the correction is now $J$, although both occupations in the basis that contains $\phi_+$ are integers. The penalty form would give zero. For $J\neq0$, a model whose $U$ and $J$ are orbital-independent in one basis therefore loses this property in general when the orbitals are mixed, and the reduction to a penalty must come with a statement about the basis.

\subsection{The interaction functional}

Consider one correlated shell with $M$ orthonormal real orbitals $\phi_a$; for a $d$ shell $M=5$. The Coulomb matrix elements are
\begin{equation}
v_{abcd}=\int\!\!\int \phi_a(\mathbf r)\phi_b(\mathbf r')\,V(\mathbf r,\mathbf r')\,
\phi_c(\mathbf r)\phi_d(\mathbf r')\,d^3r\,d^3r' ,
\label{eq:v}
\end{equation}
where $V$ is the screened form of $e^2/(4\pi\varepsilon_0|\mathbf r-\mathbf r'|)$. Electron 1 goes from $c$ to $a$ and electron 2 from $d$ to $b$. All elements are energies and will be given in eV. The interaction operator is
\begin{equation}
\hat H_{ee}=\frac12\sum_{abcd}\sum_{\sigma\sigma'}v_{abcd}\,
c^\dagger_{a\sigma}c^\dagger_{b\sigma'}c_{d\sigma'}c_{c\sigma}.
\end{equation}

Its mean value is needed in a Slater determinant of the whole crystal. Write $c_x=\sum_i\psi_i(x)d_i$, where $x$ stands for orbital and spin, the $\psi_i$ are the one-electron states from which the determinant is built, completed to a full set, and $d_i$ removes an electron from state $i$. Then
\begin{equation}
\langle c^\dagger_a c^\dagger_b c_d c_c\rangle
=\sum_{ijkl}\psi_i^*(a)\psi_j^*(b)\psi_k(d)\psi_l(c)\,
\langle d_i^\dagger d_j^\dagger d_k d_l\rangle .
\end{equation}
The last factor vanishes unless $i$ and $j$ are occupied and different, and unless $k,l$ are the same two states. It is $+1$ for $l=i$, $k=j$, and $-1$ for $l=j$, $k=i$, because one interchange of operators is then needed. The terms with $i=j$ would cancel between the two cases, so they may be included in both sums. With
\begin{equation}
n_{ac}=\langle c_a^\dagger c_c\rangle=\sum_{i\,\mathrm{occ}}\psi_i^*(a)\psi_i(c)
\end{equation}
the result is
\begin{equation}
\langle c^\dagger_a c^\dagger_b c_d c_c\rangle=n_{ac}n_{bd}-n_{ad}n_{bc}.
\end{equation}
The matrix $n$ is the part of the crystal's density matrix that lies in the shell. Its eigenvalues lie between 0 and 1 and may be fractional, since the crystal states extend over neighbouring atoms.

Let every $\psi_i$ have a definite spin. This is the collinear case without spin-orbit coupling. Then $n$ is diagonal in spin, with blocks $n^\uparrow$ and $n^\downarrow$, and the exchange term requires $\sigma=\sigma'$:
\begin{equation}
E_{ee}=\frac12\sum_{\sigma\sigma'}\sum_{abcd}v_{abcd}\,n^\sigma_{ac}n^{\sigma'}_{bd}
-\frac12\sum_\sigma\sum_{abcd}v_{abcd}\,n^\sigma_{ad}n^\sigma_{bc}.
\end{equation}
In the exchange term the names $c$ and $d$ can be interchanged. Collecting equal and opposite spins gives
\begin{equation}
E_{ee}=\frac12\sum_\sigma\sum_{abcd}\left(v_{abcd}-v_{abdc}\right)n^\sigma_{ac}n^\sigma_{bd}
+\sum_{abcd}v_{abcd}\,n^\uparrow_{ac}n^\downarrow_{bd}.
\label{eq:liech}
\end{equation}
The factor $\tfrac12$ is gone from the last term because the two orders of spin give the same sum: exchanging the electrons gives $v_{abcd}=v_{badc}$. Equation~\eqref{eq:liech} is the interaction part of the Liechtenstein functional. The corrected total energy is $E_{\mathrm{DFT}}+E_{ee}-E_{dc}$.

\subsection{What orbital-independent means}

In one fixed basis of real orbitals, set
\begin{equation}
v_{abab}=U\ \ \text{for all }a,b,\qquad
v_{abba}=J\ \ \text{for }a\neq b .
\end{equation}
The first condition includes $a=b$, so two electrons of opposite spin in the same orbital also repel with $U$. For real orbitals the second condition fixes a further element. Equation~\eqref{eq:v} contains the product $\phi_a(\mathbf r)\phi_c(\mathbf r)$, so the first and third indices may be interchanged, and $v_{abba}=v_{bbaa}$. The element $v_{bbaa}$ moves a pair of electrons from orbital $a$ to orbital $b$, and it must equal $J$ as well. All remaining elements are set to zero. In one formula,
\begin{equation}
v_{abcd}=U\delta_{ac}\delta_{bd}
+J\left(\delta_{ad}\delta_{bc}+\delta_{ab}\delta_{cd}-2\delta_{abcd}\right),
\label{eq:uniform}
\end{equation}
where $\delta_{abcd}$ is 1 if all four indices agree and 0 otherwise. The last term removes the two contributions $J$ that the other exchange terms would add to $v_{aaaa}$.

\subsection{Equal spins}

Interchanging $c$ and $d$ in Eq.~\eqref{eq:uniform} gives
\begin{equation}
v_{abdc}=U\delta_{ad}\delta_{bc}
+J\left(\delta_{ac}\delta_{bd}+\delta_{ab}\delta_{cd}-2\delta_{abcd}\right).
\end{equation}
The pair-hopping term and the term with four equal indices are unchanged, so they drop out of the difference:
\begin{equation}
v_{abcd}-v_{abdc}=(U-J)\left(\delta_{ac}\delta_{bd}-\delta_{ad}\delta_{bc}\right).
\label{eq:anti}
\end{equation}
This is the origin of $U-J$. Inserted into the first term of Eq.~\eqref{eq:liech}, the first product of deltas gives $\sum_{ab}n^\sigma_{aa}n^\sigma_{bb}=N_\sigma^2$, with $N_\sigma=\mathrm{Tr}\,n^\sigma$. The second gives $\sum_{ab}n^\sigma_{ab}n^\sigma_{ba}=\mathrm{Tr}(n^\sigma n^\sigma)$. Hence
\begin{equation}
E_{ee}^{\mathrm{equal}}=\frac{U-J}{2}\sum_\sigma
\left[N_\sigma^2-\mathrm{Tr}(n^\sigma n^\sigma)\right].
\label{eq:equal}
\end{equation}
A change of orthonormal basis leaves both traces unchanged. The equal-spin energy is therefore free of the basis problem seen with two orbitals, whether or not $n^\sigma$ is diagonal.

\subsection{Opposite spins}

Inserting Eq.~\eqref{eq:uniform} into the last term of Eq.~\eqref{eq:liech} gives
\begin{align}
E_{ee}^{\mathrm{opp}}={}&U N_\uparrow N_\downarrow \nonumber\\
&+J\left[\sum_{ab}n^\uparrow_{ab}n^\downarrow_{ba}
+\sum_{ab}n^\uparrow_{ab}n^\downarrow_{ab}
-2\sum_a n^\uparrow_{aa}n^\downarrow_{aa}\right].
\end{align}
The terms with $a=b$ in the first two sums cancel the third. For $a\neq b$, Hermiticity gives $n^\downarrow_{ba}+n^\downarrow_{ab}=2\,\mathrm{Re}\,n^\downarrow_{ab}$. This factor is symmetric in $a$ and $b$, so the antisymmetric imaginary part of $n^\uparrow_{ab}$ drops out of the sum. What remains is
\begin{equation}
E_{ee}^{\mathrm{opp}}=UN_\uparrow N_\downarrow+R,\qquad
R=2J\sum_{a\neq b}\mathrm{Re}\,n^\uparrow_{ab}\;\mathrm{Re}\,n^\downarrow_{ab}.
\label{eq:R}
\end{equation}
If the occupation matrices are real, half of $R$ comes from $v_{abba}$, which exchanges the spins of two electrons in different orbitals when the spins are opposite. The other half comes from pair hopping. For complex matrices the first share gains $J\sum_{a\neq b}\mathrm{Im}\,n^\uparrow_{ab}\,\mathrm{Im}\,n^\downarrow_{ab}$ and the second loses the same amount, so that the sum is unchanged. In mean field both processes can contribute when the two spins have off-diagonal occupations between the same orbitals.

\subsection{Double counting and the result}

The fully localized limit counts the pairs of a shell with integer occupations. There are $N(N-1)/2$ pairs, each with direct energy $U$, and $N_\sigma(N_\sigma-1)/2$ parallel pairs of each spin, each lowered by $J$:
\begin{equation}
E_{dc}=\frac U2N(N-1)-\frac J2\sum_\sigma N_\sigma(N_\sigma-1),
\qquad N=N_\uparrow+N_\downarrow .
\label{eq:dc}
\end{equation}
The same formula is then used for fractional $N_\sigma$. It assumes that the underlying density functional is spin-polarized and contains the exchange energy of each spin. With $N^2=N_\uparrow^2+N_\downarrow^2+2N_\uparrow N_\downarrow$,
\begin{equation}
E_{dc}=UN_\uparrow N_\downarrow+\frac{U-J}{2}\sum_\sigma\left(N_\sigma^2-N_\sigma\right).
\end{equation}
Subtract this from the sum of Eqs.~\eqref{eq:equal} and \eqref{eq:R}. The terms $UN_\uparrow N_\downarrow$ cancel, and so do the terms in $N_\sigma^2$:
\begin{equation}
E_{ee}-E_{dc}=\frac{U-J}{2}\sum_\sigma
\mathrm{Tr}\left(n^\sigma-n^\sigma n^\sigma\right)+R .
\label{eq:main}
\end{equation}
The first term is the Dudarev penalty with $U_{\mathrm{eff}}=U-J$. Equation~\eqref{eq:main} holds for all Hermitian $n^\uparrow$ and $n^\downarrow$ within the uniform model.

It was compared with direct summation over the four indices for random Hermitian pairs with eigenvalues between 0 and 1, for $M=2,3,5,7$, $U=6.3$ eV, and $J=0$ and $0.9$ eV. The largest difference between the two sides was $2\times10^{-13}$ eV, while $|R|$ reached 0.083 eV. The remainder is thus needed for the equality.

\subsection{When the remainder vanishes}

Three cases follow from Eq.~\eqref{eq:R}. The remainder is zero if $J=0$. It is zero if at least one of the two matrices is diagonal in the basis where $U$ and $J$ were declared uniform. It is zero in every real orthonormal basis if one matrix is a multiple of the unit matrix, as for a completely filled or empty spin channel.

No other choice of a spin-independent tensor avoids the condition. Let $M\geq2$ and suppose that some $v_{abcd}$ gave the penalty alone for all allowed matrices. Then $E_{ee}$ would equal the penalty plus $E_{dc}$, whose sole term containing both spins is $UN_\uparrow N_\downarrow$. In Eq.~\eqref{eq:liech} the term containing both spins is $\sum v_{abcd}n^\uparrow_{ac}n^\downarrow_{bd}$. The two must agree for all $n^\uparrow$ and $n^\downarrow$, which can be varied independently, so $v_{abcd}=U\delta_{ac}\delta_{bd}$. The equal-spin energy of this tensor has the prefactor $U/2$, whereas the penalty plus $E_{dc}$ requires $(U-J)/2$. Hence $J=0$.

The Dudarev functional with $J\neq0$ is consequently the uniform model with $R$ dropped. Dropping $R$ is an approximation to that model, but it has a benefit: the remaining energy depends on traces alone and does not change when the orbitals are rotated among themselves.

\section{Potential, parameters and a nickel oxide example}

\subsection{Symbols and results carried over}

The shell has $M$ real orbitals and occupation matrices $n^\sigma_{ac}=\langle c^\dagger_{a\sigma}c_{c\sigma}\rangle$ with traces $N_\sigma$, and $N=N_\uparrow+N_\downarrow$. The Coulomb elements $v_{abcd}$ take electron 1 from $c$ to $a$ and electron 2 from $d$ to $b$. In the uniform model $v_{abab}=U$ for all $a,b$, and $v_{abba}=v_{aabb}=J$ for $a\neq b$. With double counting in the fully localized limit, Eq.~\eqref{eq:dc}, the correction is
\begin{equation}
E_{ee}-E_{dc}=E_{\mathrm{pen}}+R,\qquad
E_{\mathrm{pen}}=\frac{U-J}{2}\sum_\sigma\mathrm{Tr}\left(n^\sigma-n^\sigma n^\sigma\right),
\label{eq:pen}
\end{equation}
with $R=2J\sum_{a\neq b}\mathrm{Re}\,n^\uparrow_{ab}\,\mathrm{Re}\,n^\downarrow_{ab}$. The Dudarev functional keeps $E_{\mathrm{pen}}$ and drops $R$.

Within the uniform model, the correction equals the Dudarev penalty plus a remainder $R$, which vanishes if $J=0$ or if at least one occupation matrix is diagonal in the basis where $U$ and $J$ were declared uniform. What remains is to derive the potential, settle which $U$ and $J$ to use, and test the penalty against the full Coulomb tensor for a nickel ion.
